# Exponential Saturation of a Stirred Liquid by a Dissolving Solid Metal: verification in Python

```python
"""Dissolution of a solid metal into a stirred liquid through a fixed film.

Result under test:
    c(t) = c_s - (c_s - c_0) exp(-t/tau),   tau = V/(k A),   k = D/delta
c    solute concentration in the stirred bulk (c_0 at the start)
c_s  saturation concentration at the solid surface
V, A volume of the stirred bulk and exposed area of the solid
D, delta  diffusivity in the liquid and film thickness
eps = A delta/V  ratio of film volume to bulk volume
The main test solves the diffusion equation in the film together with the
bath, without assuming a linear profile or a quasi-steady flux.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough typical values: solid iron in liquid copper
temperature = 1400.0        # K
diffusivity = 5.0e-5        # cm2/s
film = 50.0e-4              # cm
depth = 1.0                 # cm, V/A
c_sat = 0.24                # g/cm3
rho_solid = 7.4             # g/cm3
heat_solution = 0.7         # eV per dissolved atom
molar_mass = 55.85          # g/mol
heat_capacity = 4.0         # J/(cm3 K), liquid
melting_copper = 1360.0     # K
d_solid = 1.0e-10           # cm2/s, copper in solid iron, generous
plate = 200.0e-4            # cm
rod_radius = 1.0            # cm
UM = 1.0e4                  # micrometres per cm

k_mass = diffusivity / film
tau = depth / k_mass
eps = film / depth


def concentration(t, c_start=0.0):
    return c_sat - (c_sat - c_start) * np.exp(-t / tau)


def final_recession(c_start=0.0):
    return depth * (c_sat - c_start) / rho_solid


def recession(t):
    return final_recession() * (1 - np.exp(-t / tau))


def film_and_bath(ratio, n=200):
    """Finite volumes; lengths in delta, times in delta^2/D.

    The unknown is the undersaturation, zero at the solid surface.
    """
    links = np.full(n + 1, float(n))
    links[0] = links[-1] = 2.0 * n
    matrix = np.zeros((n + 1, n + 1))
    for i in range(n + 1):
        matrix[i, i] = links[i] + (links[i + 1] if i < n else 0.0)
        if i < n:
            matrix[i, i + 1] = matrix[i + 1, i] = -links[i + 1]
    weights = np.append(np.full(n, 1.0 / n), 1.0 / ratio)
    rates, modes = eigh(matrix, np.diag(weights))
    return matrix, weights, rates, modes, modes.T @ weights


def largest_error(ratio):
    """Largest error of the exponential law, as a fraction of c_s."""
    _, _, rates, modes, amp = film_and_bath(ratio)
    s = np.linspace(0.0, 6.0, 1201)
    under = np.exp(-np.outer(s / ratio, rates)) @ (modes[-1] * amp)
    return np.max(np.abs(under - np.exp(-s)))


# Film plus bath against the exponential law
error_example = largest_error(eps)
assert error_example < eps
assert abs(error_example / eps - np.exp(-0.5) / 3) < 0.01
assert largest_error(2.0) > 0.05          # thick film: the law must fail

# Slow decay rate, its correction and its amplitude in the bulk
ratio = 0.05
_, _, rates, modes, amp = film_and_bath(ratio)
assert abs(rates[0] / ratio - (1 - ratio / 3)) < 0.2 * ratio**2
z_slow = np.sqrt(rates[0])
assert abs(z_slow * np.tan(z_slow) / ratio - 1) < 1e-4
assert abs(modes[-1, 0] * amp[0] - (1 + ratio / 6)) < 0.2 * ratio**2

# Relaxation of the film alone, both edges held fixed
matrix, weights, rates, modes, amp = film_and_bath(eps)
film_rate = eigh(matrix[:-1, :-1], np.diag(weights[:-1]),
                 eigvals_only=True)[0]
assert abs(film_rate / np.pi**2 - 1) < 1e-3

# Recession from the time-integrated flux at the solid surface
for s in (0.5, 1.0, 3.0):
    t_film = s / eps
    supplied = 2 * 200 * np.sum(
        modes[0] * amp * (1 - np.exp(-rates * t_film)) / rates)
    h_flux = supplied * film * c_sat / rho_solid
    assert abs(h_flux - recession(s * tau)) < 1.1 * eps * final_recession()

# General starting concentration and disappearance of a thin plate
def balance(t, y):
    flux = k_mass * (c_sat - y[0])
    return [flux / depth, -flux / rho_solid]


def gone(t, y):
    return y[1]


gone.terminal = True
for c_start in (0.0, 0.05):
    run = solve_ivp(balance, (0, 20 * tau), [c_start, plate], events=gone,
                    rtol=1e-9, atol=1e-12)
    t_gone = run.t_events[0][0]
    t_rule = -tau * np.log(1 - plate / final_recession(c_start))
    assert abs(t_gone / t_rule - 1) < 1e-5
    c_end = run.y_events[0][0][0]
    assert abs(c_end - concentration(t_gone, c_start)) < 1e-6
plate_life = -tau * np.log(1 - plate / final_recession())

# Flow through the film at finite concentration: shooting for the flux
def edge_mismatch(flux, surface, bulk):
    run = solve_ivp(lambda x, f: flux * f - flux, (0, 1), [surface],
                    rtol=1e-10, atol=1e-12)
    return run.y[0, -1] - bulk


flux_shot = brentq(edge_mismatch, 0.01, 2.0, args=(0.30, 0.05))
assert abs(flux_shot - np.log(0.95 / 0.70)) < 1e-7

# Finite concentration with growing liquid volume, y = A h/V
phi_sat = c_sat / rho_solid
y_final = phi_sat / (1 - phi_sat)


def reach_90(s, y):
    return y[0] - 0.9 * y_final


reach_90.terminal = True
options = dict(rtol=1e-9, atol=1e-12)


def full_rate(s, y):
    return [-np.log((1 - phi_sat) * (1 + y[0]))]


full = solve_ivp(full_rate, (0, 10), [0.0], events=reach_90, **options)
t90_full = full.t_events[0][0] * tau
late = solve_ivp(full_rate, (0, 25), [0.0], **options)
assert abs(late.y[0, -1] / y_final - 1) < 1e-5
t90 = -tau * np.log(0.1)
t99 = -tau * np.log(0.01)

# Temperature of use and heat of solution
k_ev = constants.k / constants.e


def solubility(temp):
    return c_sat * np.exp(-heat_solution / k_ev
                          * (1 / temp - 1 / temperature))


rise_10 = solubility(temperature + 10) / c_sat - 1
heat_per_gram = heat_solution * constants.e * constants.N_A / molar_mass
heat_density = heat_per_gram * c_sat
cooling = brentq(lambda d: d * heat_capacity
                 - heat_per_gram * solubility(temperature - d), 0, 300)

print("INPUTS (rough typical values, iron in liquid copper)")
print(f"Temperature: {temperature:.0f} K")
print(f"Diffusivity in liquid D: {diffusivity:.1e} cm2/s")
print(f"Film thickness delta: {film * UM:.0f} um")
print(f"Bath depth V/A: {depth:.1f} cm")
print(f"Saturation c_s: {c_sat:.2f} g/cm3; start c_0: 0 g/cm3")
print(f"Density of solid: {rho_solid:.1f} g/cm3")
print(f"Heat of solution: {heat_solution:.1f} eV per atom")
print(f"Molar mass of iron: {molar_mass:.2f} g/mol")
print(f"Heat capacity of liquid: {heat_capacity:.1f} J/(cm3 K)")
print(f"Melting point of copper: {melting_copper:.0f} K")
print("RESULTS")
print(f"Mass-transfer coefficient k: {k_mass:.4f} cm/s")
print(f"Time constant tau: {tau:.1f} s = {tau / 60:.2f} min")
print(f"Initial flux k c_s: {k_mass * c_sat:.2e} g/(cm2 s)")
print(f"Initial slope dc/dt: {c_sat / tau:.2e} g/(cm3 s)")
for t in (50.0, 100.0, 200.0, 300.0):
    print(f"t = {t:.0f} s: c = {concentration(t):.4f} g/cm3, "
          f"recession = {recession(t) * UM:.1f} um")
print(f"Time to 90 % of saturation: {t90:.1f} s")
print(f"Time to 99 % of saturation: {t99:.1f} s")
print(f"Final recession: {final_recession() * UM:.1f} um")
print(f"Life of a {plate * UM:.0f} um plate: {plate_life:.1f} s")
print(f"Bath concentration then: {concentration(plate_life):.4f} g/cm3")
print("NEGLECTED EFFECTS")
print(f"Film-to-bulk volume ratio eps: {eps:.4f}")
print(f"Film relaxation time: {film**2 / diffusivity / film_rate:.3f} s")
print(f"Largest film error in c/c_s: {100 * error_example:.3f} %")
print(f"Largest error at eps = 2: {100 * largest_error(2.0):.1f} %")
print(f"Solute volume fraction at saturation: {phi_sat:.4f}")
print(f"Final recession, finite conc.: {y_final * depth * UM:.1f} um")
print(f"Time to 90 % of it, finite conc.: {t90_full:.1f} s")
print(f"Change of c_s for +10 K: {100 * rise_10:.1f} %")
print(f"Heat to saturate at fixed T: {heat_density:.0f} J/cm3")
print(f"Heating power at flux k c_s: {heat_density / tau:.2f} W/cm3")
print(f"Cooling if liquid alone gives heat: {cooling:.0f} K")
print(f"Margin above copper melting: {temperature - melting_copper:.0f} K")
print(f"Copper diffusivity in solid iron: {d_solid:.0e} cm2/s")
print(f"sqrt(D tau), copper in iron, fixed surface: {np.sqrt(d_solid * tau) * UM:.1f} um")
print(f"Area loss, rod of radius {rod_radius:.0f} cm: "
      f"{100 * final_recession() / rod_radius:.1f} %")
print("OK")
```

Printed output:

```
INPUTS (rough typical values, iron in liquid copper)
Temperature: 1400 K
Diffusivity in liquid D: 5.0e-05 cm2/s
Film thickness delta: 50 um
Bath depth V/A: 1.0 cm
Saturation c_s: 0.24 g/cm3; start c_0: 0 g/cm3
Density of solid: 7.4 g/cm3
Heat of solution: 0.7 eV per atom
Molar mass of iron: 55.85 g/mol
Heat capacity of liquid: 4.0 J/(cm3 K)
Melting point of copper: 1360 K
RESULTS
Mass-transfer coefficient k: 0.0100 cm/s
Time constant tau: 100.0 s = 1.67 min
Initial flux k c_s: 2.40e-03 g/(cm2 s)
Initial slope dc/dt: 2.40e-03 g/(cm3 s)
t = 50 s: c = 0.0944 g/cm3, recession = 127.6 um
t = 100 s: c = 0.1517 g/cm3, recession = 205.0 um
t = 200 s: c = 0.2075 g/cm3, recession = 280.4 um
t = 300 s: c = 0.2281 g/cm3, recession = 308.2 um
Time to 90 % of saturation: 230.3 s
Time to 99 % of saturation: 460.5 s
Final recession: 324.3 um
Life of a 200 um plate: 95.9 s
Bath concentration then: 0.1480 g/cm3
NEGLECTED EFFECTS
Film-to-bulk volume ratio eps: 0.0050
Film relaxation time: 0.051 s
Largest film error in c/c_s: 0.101 %
Largest error at eps = 2: 29.2 %
Solute volume fraction at saturation: 0.0324
Final recession, finite conc.: 335.2 um
Time to 90 % of it, finite conc.: 236.5 s
Change of c_s for +10 K: 4.2 %
Heat to saturate at fixed T: 290 J/cm3
Heating power at flux k c_s: 2.90 W/cm3
Cooling if liquid alone gives heat: 57 K
Margin above copper melting: 40 K
Copper diffusivity in solid iron: 1e-10 cm2/s
sqrt(D tau), copper in iron, fixed surface: 1.0 um
Area loss, rod of radius 1 cm: 3.2 %
OK
```
